# The Barkas term: why fast protons lose more energy than antiprotons: a numerical check

```python
"""Barkas effect: the stopping force has a part cubic in projectile charge.

Result under test: an electron bound harmonically (frequency w) and passed by
a charge Z e at speed v and impact parameter b gains
    dE = 2 m v^2 [ lam^2 (K0^2 + K1^2) + lam^3 J(beta) + ... ],
    beta = w b / v,   lam = Z k w / (m v^3),   k = e^2/(4 pi eps0),
with J > 0, and J -> 3 pi / (2 beta^2) for small beta.  Positive charges
therefore lose more energy than negative ones in distant collisions.
Scaled units in the tests: m = w = v = 1; h = hbar w / (m v^2).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.interpolate import CubicSpline
from scipy.special import kv, iv, modstruve, exp1, gammaincc


def even_response_start(beta):
    """Displacement x and velocity z' at closest approach, time-even part."""
    x0 = 1 + math.pi / 2 * (modstruve(1, beta) - iv(1, beta))
    w0 = -1 / beta + math.pi / 2 * (iv(0, beta) - modstruve(0, beta))
    return x0, w0


def cubic_J(beta, t_end=40.0):
    """Cubic coefficient from the time-even linear response."""
    k0, k1 = float(kv(0, beta)), float(kv(1, beta))
    x0, w0 = even_response_start(beta)

    def rhs(t, y):
        x, vx, z, vz, _ = y
        r2 = beta * beta + t * t
        r3 = r2 ** 1.5
        dot = 3 * (beta * x + t * z) / r2
        fx, fz = (beta * dot - x) / r3, (t * dot - z) / r3
        work = 2 * (k1 * math.cos(t) * fx + k0 * math.sin(t) * fz)
        return [vx, beta / r3 - x, vz, t / r3 - z, work]

    sol = solve_ivp(rhs, (0, t_end), [x0, 0, 0, w0, 0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[4, -1]


def trajectory(lam, beta, spring=1.0, t_start=-60.0, t_end=60.0):
    """Full Coulomb motion of the electron; returns x, z, vx, vz at t_end."""
    def rhs(t, y):
        x, z, vx, vz = y
        dx, dz = beta - x, t - z
        g = lam / (dx * dx + dz * dz) ** 1.5
        return [vx, vz, g * dx - spring * x, g * dz - spring * z]

    sol = solve_ivp(rhs, (t_start, t_end), [0.0] * 4, method="DOP853",
                    rtol=1e-10, atol=1e-13, max_step=1.0)
    assert sol.success
    return sol.y[:, -1]


def half_difference(lam, beta, spring=1.0, span=60.0):
    """Half of (energy gain from +charge minus gain from -charge)."""
    gain = []
    for sign in (1, -1):
        x, z, vx, vz = trajectory(sign * lam, beta, spring, -span, span)
        gain.append(0.5 * (vx**2 + vz**2 + spring * (x**2 + z**2)))
    return (gain[0] - gain[1]) / 2


# Quantum oscillator: dipole, quadrupole and octupole parts of the potential.
# The cubic energy term needs only levels up to N = 3 for these multipoles.
dim = 6
lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
q1 = (lower + lower.T) / math.sqrt(2)
one = np.eye(dim)
X = np.kron(np.kron(q1, one), one)
Y = np.kron(np.kron(one, q1), one)
Z = np.kron(np.kron(one, one), q1)
n1 = np.arange(dim)
level = (n1[:, None, None] + n1[None, :, None] + n1[None, None, :]).ravel()
keep = np.where(level <= 3)[0]
N = level[keep]
RR = X @ X + Y @ Y + Z @ Z
operators = [X, Z, X @ X, X @ Z, Z @ Z, RR, X @ X @ X, X @ X @ Z,
             X @ Z @ Z, Z @ Z @ Z, RR @ X, RR @ Z]
stack = np.array([op[np.ix_(keep, keep)] for op in operators])
flat = stack.reshape(len(operators), -1)


def quantum_J(beta, h, lam=1e-3, span=80.0):
    """Cubic coefficient from the time-dependent Schroedinger equation."""
    s1, s3 = h ** -0.5, h ** 0.5
    size = len(keep)

    def rhs(t, c, charge):
        b = beta
        r2 = b * b + t * t
        r = math.sqrt(r2)
        p1, p2, p3 = s1 / r**3, 0.5 / r**5, 0.5 * s3 / r**7
        coef = np.array([
            b * p1, t * p1,
            3 * b * b * p2, 6 * b * t * p2, 3 * t * t * p2, -r2 * p2,
            5 * b**3 * p3, 15 * b * b * t * p3, 15 * b * t * t * p3,
            5 * t**3 * p3, -3 * r2 * b * p3, -3 * r2 * t * p3])
        attraction = (coef @ flat).reshape(size, size)
        phase = np.exp(-1j * N * t)
        return 1j * charge * phase.conj() * (attraction @ (phase * c))

    energy = []
    for charge in (lam, -lam):
        c0 = np.where(N == 0, 1.0, 0.0).astype(complex)
        sol = solve_ivp(rhs, (-span, span), c0, method="DOP853",
                        rtol=1e-10, atol=1e-12, args=(charge,))
        assert sol.success
        energy.append(h * np.sum(N * np.abs(sol.y[:, -1]) ** 2))
    return (energy[0] - energy[1]) / (4 * lam**3)


def born_number(ratio):
    """Quadratic stopping number of an oscillator, ratio = 2 m v^2/(hbar w)."""
    nu = np.arange(2, int(2 * ratio) + 60)
    series = np.sum(gammaincc(nu - 1, nu**2 / ratio) / (nu - 1))
    return 0.5 * (exp1(1 / ratio) + series)


# Table of J and its integral over impact parameters
BETA_MAX = 6.0
grid = np.geomspace(1e-3, BETA_MAX, 44)
J_grid = np.array([cubic_J(b) for b in grid])
assert np.all(J_grid > 0)
primitive = CubicSpline(np.log(grid), J_grid * grid**2).antiderivative()


def distant_integral(beta_min):
    """Integral of J beta d(beta) from beta_min outwards."""
    if beta_min >= BETA_MAX:
        return 0.0
    return float(primitive(math.log(BETA_MAX)) - primitive(math.log(beta_min)))


# Test: cubic coefficient against full trajectories of both signs
lam_test = 0.005
worst = 0.0
for b in (0.3, 1.0, 2.0):
    direct = half_difference(lam_test, b, span=100.0) / (2 * lam_test**3)
    worst = max(worst, abs(direct / cubic_J(b) - 1))
assert worst < 0.01, worst

# Test: displacement towards a positive charge at closest approach
shift = trajectory(lam_test, 1.0, t_start=-100.0, t_end=0.0)[0] / lam_test
x_start = even_response_start(1.0)[0]
assert shift > 0 and abs(shift / x_start - 1) < 0.02

# Test: small-distance limit of J
small = 1e-4
limit_ratio = cubic_J(small) * small**2 / (1.5 * math.pi)
assert abs(limit_ratio - 1) < 0.02, limit_ratio

# Test: a free electron shows no cubic term, a bound one does
# (the small free remainder comes from the finite run time and halves when
# the run is doubled)
free_odd = half_difference(0.02, 0.1, spring=0.0, span=200.0)
bound_odd = half_difference(0.02, 0.1)
assert bound_odd > 0 and abs(free_odd) < 0.01 * bound_odd

# Test: quantum result tends to the classical one for a small orbit
J_one = cubic_J(1.0)
r_a, r_b = quantum_J(1.0, 0.004) / J_one, quantum_J(1.0, 0.002) / J_one
assert abs(2 * r_b - r_a - 1) < 0.01, (r_a, r_b)

# Test: beta from 0.1 lam to 6, classical electron, no multipole expansion
lam_c = 0.02
nodes, weights = np.polynomial.legendre.leggauss(12)


def panel(lo, hi):
    mid, half = math.log(lo * hi) / 2, math.log(hi / lo) / 2
    bs = np.exp(mid + half * nodes)
    odd = np.array([half_difference(lam_c, b) for b in bs])
    return half * np.sum(weights * odd * bs**2) / (2 * lam_c**2)


close_part = panel(0.1 * lam_c, 8 * lam_c)
far_part = panel(8 * lam_c, BETA_MAX)
far_formula = lam_c * distant_integral(8 * lam_c)
assert abs(far_part / far_formula - 1) < 0.08, (far_part, far_formula)
assert close_part + far_part > 0

# Test: Born stopping number from numerical matrix elements
y = np.linspace(-10, 10, 401)
psi = [math.pi**-0.25 * np.exp(-y**2 / 2)]
psi.append(math.sqrt(2) * y * psi[0])
for n in range(1, 14):
    psi.append(math.sqrt(2 / (n + 1)) * y * psi[n]
               - math.sqrt(n / (n + 1)) * psi[n - 1])
direct_L = 0.0
for nu in range(1, 15):
    u = np.geomspace(nu**2 / 5, 60, 401)
    wave = np.exp(1j * np.sqrt(2 * u)[:, None] * y)
    element = wave @ (psi[nu] * psi[0]) * (y[1] - y[0])
    direct_L += 0.5 * simpson(nu / u**2 * np.abs(element) ** 2, x=u)
assert abs(direct_L / born_number(5.0) - 1) < 1e-3
assert abs(born_number(1000.0) - math.log(1000.0)) < 0.01

# Worked example: silicon film, rough shell model
e, m, hbar = const.e, const.m_e, const.hbar
coulomb = e / (4 * math.pi * const.epsilon_0) * 1e9          # eV nm
density, film = 50.0, 1000.0                                # 1/nm^3, nm
shells = [("M", 4, 20.0), ("L", 8, 200.0), ("K", 2, 3000.0)]


def speed(E_MeV):
    return math.sqrt(2 * E_MeV * 1e6 * e / const.m_p)


def shell_data(E_MeV, quantum_eV, wave_cut=False):
    """v/w in nm, lam, cutoff in nm, L0, L1 for a proton."""
    v = speed(E_MeV)
    mv2 = m * v * v / e
    length = v * hbar / (quantum_eV * e) * 1e9
    lam = coulomb / (length * mv2)
    orbit = math.sqrt(1.5 * hbar**2 / (m * quantum_eV * e)) * 1e9
    cut = hbar / (m * v) * 1e9 if wave_cut else orbit
    return (length, lam, cut, born_number(2 * mv2 / quantum_eV),
            lam * distant_integral(cut / length))


def stopping(E_MeV, wave_cut=False, scale=1.0):
    """Quadratic part and distant, classical cubic part of stopping, eV/nm.

    The cubic part gives only an order of magnitude: most of it comes from
    L electrons within two orbit radii, where the classical J is poor.
    """
    mv2 = m * speed(E_MeV) ** 2 / e
    front = 4 * math.pi * density * coulomb**2 / mv2
    rows = [(f, shell_data(E_MeV, q * scale, wave_cut)) for _, f, q in shells]
    return (front * sum(f * d[3] for f, d in rows),
            front * sum(f * d[4] for f, d in rows))


E0 = 1.0
v = speed(E0)
mv2 = m * v * v / e
S2, S3 = stopping(E0)
W2, W3 = stopping(E0, wave_cut=True)
c_log = grid[0] * math.exp(distant_integral(grid[0]) / (1.5 * math.pi))

print("TESTS, scaled units")
for b in (0.1, 0.3, 1.0, 2.0):
    print(f"J at beta = {b}: {cubic_J(b):.4g}")
print(f"largest misfit of J to trajectories: {100*worst:.2f} %")
print(f"J beta^2/(3 pi/2) at beta = {small:g}: {limit_ratio:.4f}")
print(f"constant c in the logarithm: {c_log:.2f}")
print(f"free/bound half difference (lam 0.02, beta 0.1): "
      f"{free_odd/bound_odd:.1e}")
print(f"quantum/classical J, beta 1, h 0.004 and 0.002: {r_a:.4f} {r_b:.4f}")
print(f"classical L1, lam = {lam_c}, beta 0.002 to 0.16: {close_part:.4f}")
print(f"classical L1, lam = {lam_c}, beta 0.16 to 6: {far_part:.4f}")
print(f"formula for the latter: {far_formula:.4f}")
print(f"Born L0 at 2mv^2/(hbar w) = 5, matrix elements: {direct_L:.4f}")
print(f"Born L0 at the same ratio, formula: {born_number(5.0):.4f}")
print("SILICON MODEL, projectile energy 1 MeV (cubic part: order of magnitude)")
print(f"atom density: {density:.0f} per nm^3; film: {film:.0f} nm")
print(f"speed: {v:.4g} m/s; m v^2 of an electron: {mv2:.1f} eV")
print(f"k = e^2/(4 pi eps0): {coulomb:.4f} eV nm")
for name, f, q in shells:
    length, lam, cut, L0, L1 = shell_data(E0, q)
    print(f"{name}: {f} electrons, {q:.0f} eV, v/w {length:.4f} nm, "
          f"lam {lam:.5f}")
    print(f"   orbit cutoff {cut:.4f} nm, L0 {L0:.3f}, L1 {L1:.5f}")
length, lam, cut, L0, L1 = shell_data(E0, shells[0][2])
k_sum = float(kv(0, 1.0) ** 2 + kv(1, 1.0) ** 2)
print(f"M electron at b = v/w = {length:.4f} nm:")
print(f"   shift towards proton {1000*lam*length*x_start:.3f} pm")
print(f"   quadratic transfer {1000*2*mv2*lam**2*k_sum:.3f} meV, "
      f"cubic {1000*2*mv2*lam**3*J_one:.4f} meV")
print(f"quadratic stopping: {S2:.2f} eV/nm; cubic part: {S3:.3f} eV/nm")
print(f"proton: {S2+S3:.2f} eV/nm; antiproton: {S2-S3:.2f} eV/nm")
print(f"difference / quadratic part: {200*S3/S2:.2f} %")
print(f"difference in film: {2*S3*film:.0f} eV")
print("TREND, orbit cutoff")
trend = []
for E in (0.5, 1.0, 2.0, 4.0):
    a2, a3 = stopping(E)
    trend.append(200 * a3 / a2)
    print(f"{E} MeV: quadratic {a2:.2f} eV/nm, difference {trend[-1]:.2f} %")
assert all(p > q for p, q in zip(trend, trend[1:]))
print("NEGLECTED EFFECTS at 1 MeV")
print(f"cutoff hbar/(m v) = {hbar/(m*v)*1e9:.5f} nm instead of orbit: "
      f"difference {200*W3/W2:.2f} %")
low, high = stopping(E0, scale=0.8), stopping(E0, scale=1.2)
print(f"shell energies -20 % / +20 %: difference "
      f"{200*low[1]/low[0]:.2f} / {200*high[1]/high[0]:.2f} %")
q_ratio = quantum_J(0.5, shells[0][2] / mv2) / cubic_J(0.5)
print(f"M shell quantum/classical J up to octupole, b = {0.5*length:.4f} nm: {q_ratio:.3f}")
eta = coulomb * e * 1e-9 / (hbar * v)
electrons = sum(f for _, f, _ in shells)
L_mean = sum(f * shell_data(E0, q)[3] for _, f, q in shells) / electrons
zeta3 = sum(1 / n**3 for n in range(1, 2000))
print(f"Bloch quartic term, leading order / quadratic: "
      f"{-100*zeta3*eta**2/L_mean:.2f} %")
print(f"relativity, v^2/c^2: {100*(v/const.c)**2:.2f} %")
M_si = 28.085 * const.atomic_mass
mu = M_si * const.m_p / (M_si + const.m_p)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
screen = 0.8853 * bohr / electrons ** (1 / 3)
L_nuc = math.log(screen * mu * v * v / e / (electrons * coulomb))
print(f"nuclear / electronic stopping, estimate: "
      f"{100*electrons*m/M_si*L_nuc/L_mean:.3f} %")
print(f"energy lost in film / initial energy: {100*S2*film/(E0*1e6):.1f} %")
spread = math.sqrt(4 * math.pi * coulomb**2 * density * electrons * film)
print(f"Bohr straggling in film, standard deviation: {spread:.0f} eV")
print("all good")
```

It prints:

```
TESTS, scaled units
J at beta = 0.1: 480.3
J at beta = 0.3: 44.29
J at beta = 1.0: 0.8983
J at beta = 2.0: 0.01808
largest misfit of J to trajectories: 0.03 %
J beta^2/(3 pi/2) at beta = 0.0001: 1.0000
constant c in the logarithm: 0.60
free/bound half difference (lam 0.02, beta 0.1): 2.1e-03
quantum/classical J, beta 1, h 0.004 and 0.002: 1.0158 1.0079
classical L1, lam = 0.02, beta 0.002 to 0.16: 0.1406
classical L1, lam = 0.02, beta 0.16 to 6: 0.1202
formula for the latter: 0.1210
Born L0 at 2mv^2/(hbar w) = 5, matrix elements: 1.0727
Born L0 at the same ratio, formula: 1.0727
SILICON MODEL, projectile energy 1 MeV (cubic part: order of magnitude)
atom density: 50 per nm^3; film: 1000 nm
speed: 1.384e+07 m/s; m v^2 of an electron: 1089.2 eV
k = e^2/(4 pi eps0): 1.4400 eV nm
M: 4 electrons, 20 eV, v/w 0.4555 nm, lam 0.00290
   orbit cutoff 0.0756 nm, L0 4.662, L1 0.01707
L: 8 electrons, 200 eV, v/w 0.0456 nm, lam 0.02902
   orbit cutoff 0.0239 nm, L0 2.010, L1 0.04064
K: 2 electrons, 3000 eV, v/w 0.0030 nm, lam 0.43533
   orbit cutoff 0.0062 nm, L0 0.062, L1 0.00498
M electron at b = v/w = 0.4555 nm:
   shift towards proton 0.619 pm
   quadratic transfer 9.900 meV, cubic 0.0478 meV
quadratic stopping: 41.68 eV/nm; cubic part: 0.482 eV/nm
proton: 42.16 eV/nm; antiproton: 41.20 eV/nm
difference / quadratic part: 2.31 %
difference in film: 965 eV
TREND, orbit cutoff
0.5 MeV: quadratic 59.98 eV/nm, difference 4.55 %
1.0 MeV: quadratic 41.68 eV/nm, difference 2.31 %
2.0 MeV: quadratic 26.99 eV/nm, difference 1.13 %
4.0 MeV: quadratic 16.46 eV/nm, difference 0.56 %
NEGLECTED EFFECTS at 1 MeV
cutoff hbar/(m v) = 0.00836 nm instead of orbit: difference 8.31 %
shell energies -20 % / +20 %: difference 2.06 / 2.54 %
M shell quantum/classical J up to octupole, b = 0.2278 nm: 1.226
Bloch quartic term, leading order / quadratic: -1.21 %
relativity, v^2/c^2: 0.21 %
nuclear / electronic stopping, estimate: 0.083 %
energy lost in film / initial energy: 4.2 %
Bohr straggling in film, standard deviation: 4271 eV
all good
```
